\section*{Composition window for a coherent GaInP film on GaAs}

\section*{Problem}

A Ga$_{1-x}$In$_x$P film of thickness $h=1000$ nm grows on a thick (001) GaAs substrate. Both have cubic lattices with $\{111\}$ slip planes and Burgers vectors of type $\tfrac12\langle110\rangle$. Rough lattice parameters are $a_{\rm GaP}=0.5451$ nm, $a_{\rm InP}=0.5869$ nm and $a_s=0.5653$ nm for GaAs. Rough stiffnesses of the film are $C_{11}=120$, $C_{12}=60$ and $C_{44}=58$ GPa.

(a) By how much may $x$ differ from its matched value $x_0$ before a 60-degree misfit dislocation is favoured? Treat the crystal first as isotropic, with Poisson ratio $\nu=C_{12}/(C_{11}+C_{12})$.

(b) How does the critical thickness depend on the composition error?

(c) How far do cubic anisotropy, the dislocation core, lattice friction and thermal expansion change the answer?

\section*{Solution}

\subsection*{From composition to strain and stress}

Vegard's law takes the film's lattice parameter as linear in composition. With $s=a_{\rm InP}-a_{\rm GaP}=0.0418$ nm,
\begin{equation}
a_f(x)=a_{\rm GaP}+s x,\qquad
x_0=\frac{a_s-a_{\rm GaP}}{s}=\frac{0.0202}{0.0418}=0.483 .
\end{equation}
A coherent film has the in-plane lattice parameter of the substrate. Counting tension as positive, its strain is
\begin{equation}
\varepsilon=\frac{a_s-a_f}{a_f}
=-\frac{s(x-x_0)}{a_s+s(x-x_0)}
\simeq-\frac{s}{a_s}(x-x_0). \label{veg}
\end{equation}
The relative error of the last step is of order $|\varepsilon|$, which is negligible here. Too little indium gives tension, too much gives compression.

The film's upper surface is free, so $\sigma_{zz}=0$. Hooke's law in the plane reads $\varepsilon=(\sigma-\nu\sigma)/E$, with Young's modulus $E=2G(1+\nu)$ and shear modulus $G$. Hence
\begin{equation}
\sigma=M\varepsilon,\qquad M=\frac{2G(1+\nu)}{1-\nu}. \label{bi}
\end{equation}
For the cubic film, $0=\sigma_{zz}=2C_{12}\varepsilon+C_{11}\varepsilon_{zz}$ fixes $\varepsilon_{zz}$. Inserting it in $\sigma=(C_{11}+C_{12})\varepsilon+C_{12}\varepsilon_{zz}$ gives $M=C_{11}+C_{12}-2C_{12}^2/C_{11}=120$ GPa. The isotropic model with $\nu=1/3$ and $G=(C_{11}-C_{12})/2=30$ GPa has the same $M$.

\subsection*{Work done by the misfit stress}

Let a dislocation thread the film on the plane with unit normal $\hat n=(1,1,1)/\sqrt3$, with Burgers vector $\mathbf b=\tfrac12a_s(1,0,-1)$. Its length is $b=a_s/\sqrt2=0.3997$ nm. The slip plane meets the interface along $\hat t=(1,-1,0)/\sqrt2$, so
\begin{equation}
\cos\alpha=\frac{\mathbf b\cdot\hat t}{b}=\frac12,\qquad
\cos\lambda=\frac{\mathbf b\cdot(1,1,0)/\sqrt2}{b}=\frac12 .
\end{equation}
Here $\alpha$ is the angle between Burgers vector and line, and $\lambda$ that between Burgers vector and the in-plane normal to the line.

When the threading arm advances by unit length, it leaves unit length of misfit dislocation at the interface. It sweeps an area $h/\sin\phi$ of slip plane, where $\phi$ is the angle between slip plane and film plane: $\cos\phi=1/\sqrt3$ and $\sin\phi=\sqrt{2/3}$. The stress tensor is $\sigma\,{\rm diag}(1,1,0)$, so the resolved shear stress is
\begin{equation}
\tau=\frac{|\hat n\cdot\boldsymbol\sigma\cdot\mathbf b|}{b}
=\frac{|\sigma|a_s}{2\sqrt3\,b}=\frac{|\sigma|}{\sqrt6}. \label{tau}
\end{equation}
The work per unit advance, for the sign of $\mathbf b$ that relieves the strain, is
\begin{equation}
W=\tau b\,\frac{h}{\sin\phi}
=\frac{|\sigma|bh}{\sqrt6}\sqrt{\frac32}
=\frac{|\sigma|bh}{2}=M|\varepsilon|hb\cos\lambda . \label{work}
\end{equation}

\subsection*{Energy of a straight dislocation}

The cost is needed for isotropic and for cubic crystals, and one derivation serves both. Let $\hat m$ and $\hat n$ now denote the radial and azimuthal unit vectors around the line, at angle $\theta$. Define matrices $(ab)_{jk}=a_iC_{ijkl}b_l$. In an infinite crystal the strain falls as $1/r$, so
\begin{equation}
\mathbf u=\mathbf c\ln r+\mathbf U(\theta),\qquad
\partial_l u_k=\frac{m_lc_k+n_lU_k'}{r}.
\end{equation}
The tractions on planes with normals $\hat n$ and $\hat m$ are $\mathbf g/r$ and $\mathbf q/r$, where
\begin{equation}
\mathbf g=(nm)\mathbf c+(nn)\mathbf U',\qquad
\mathbf q=(mm)\mathbf c+(mn)\mathbf U'.
\end{equation}
Equilibrium is $r^{-1}\partial_r(r\,\mathbf q/r)+r^{-1}\partial_\theta(\mathbf g/r)=0$. The first term vanishes, so $\mathbf g$ is constant. Eliminating $\mathbf U'$,
\begin{equation}
\begin{pmatrix}\mathbf U'\\-\mathbf q\end{pmatrix}
=N\begin{pmatrix}\mathbf c\\\mathbf g\end{pmatrix},\quad
N=\begin{pmatrix}-(nn)^{-1}(nm)&(nn)^{-1}\\
-B&-(mn)(nn)^{-1}\end{pmatrix},
\end{equation}
with $B=(mm)-(mn)(nn)^{-1}(nm)$. Around a full circle $\mathbf U$ grows by $\mathbf b$, and the net force $\oint\mathbf q\,d\theta$ is zero. Averaging over $\theta$, marked by a bar, gives
\begin{equation}
\begin{pmatrix}\mathbf b/2\pi\\0\end{pmatrix}
=\bar N\begin{pmatrix}\mathbf c\\\mathbf g\end{pmatrix}. \label{avg}
\end{equation}

This is inverted by showing that $\bar N^2=-1$. An eigenvector $(\mathbf c,\mathbf g)$ of $N$ with eigenvalue $p$ has $\mathbf U'=p\mathbf c$ and $\mathbf q=-p\mathbf g$. With $\mathbf k=\hat m+p\hat n$ this means
\begin{equation}
\mathbf g=(nk)\mathbf c,\qquad (mk)\mathbf c=-p(nk)\mathbf c,\qquad (kk)\mathbf c=0 .
\end{equation}
Since $(kk)$ is positive definite for real $\mathbf k$, $p$ is not real. Rotate the axes by $\delta$: $\hat m'=\hat m\cos\delta+\hat n\sin\delta$ and $\hat n'=-\hat m\sin\delta+\hat n\cos\delta$. Then $\mathbf k=D(\hat m'+p'\hat n')$ with
\begin{equation}
D=\cos\delta+p\sin\delta,\qquad
p'=\frac{p\cos\delta-\sin\delta}{D}=\frac{d\ln D}{d\delta}.
\end{equation}
Thus $\mathbf c$ still solves the eigenvalue problem, with $p'$ in place of $p$. The new $\mathbf g$ is $[-\sin\delta\,(mk)+\cos\delta\,(nk)]\mathbf c/D=(nk)\mathbf c$, which is unchanged. The eigenvectors therefore do not depend on angle. As $\delta$ runs through $2\pi$, $D$ circles the origin once, $\ln D$ changes by $\pm2\pi i$, and the mean of $p'$ is $\pm i$. Hence $\bar N^2=-1$; isotropy, where eigenvalues coincide, follows as a limit. Multiplying (\ref{avg}) by $-\bar N$ gives
\begin{equation}
\mathbf g=\frac{\bar B\,\mathbf b}{2\pi}.
\end{equation}

The elastic energy between radii $r_0$ and $R$ is half the work of the boundary tractions. The two faces of a radial cut contribute $\tfrac12\int\mathbf b\cdot\mathbf g\,dr/r$. On the inner and outer cylinders the $\mathbf U$ terms cancel and the $\ln r$ terms multiply the zero net force. So, per unit length,
\begin{equation}
E=\frac{Kb^2}{4\pi}\ln\frac{R}{r_0},\qquad
K=\frac{\mathbf b\cdot\bar B\,\mathbf b}{b^2}. \label{line}
\end{equation}

In an isotropic crystal with Lam\'e constant $\Lambda$, $(ab)=\Lambda\,\mathbf a\mathbf b^T+G\,\mathbf b\mathbf a^T+G(\mathbf a\cdot\mathbf b)1$. Then
\begin{align}
(mm)&=(\Lambda+2G)\hat m\hat m^T+G\hat n\hat n^T+G\hat t\hat t^T,\\
(mn)(nn)^{-1}(nm)&=\frac{\Lambda^2}{\Lambda+2G}\hat m\hat m^T+G\hat n\hat n^T,\\
B&=\frac{4G(\Lambda+G)}{\Lambda+2G}\hat m\hat m^T+G\hat t\hat t^T .
\end{align}
The angular mean of $\hat m\hat m^T$ is $\tfrac12(1-\hat t\hat t^T)$. With $\Lambda=2G\nu/(1-2\nu)$ one has $(\Lambda+G)/(\Lambda+2G)=1/[2(1-\nu)]$, so the edge part of $\mathbf b$ has factor $G/(1-\nu)$ and the screw part $G$:
\begin{equation}
K=\frac{G\sin^2\alpha}{1-\nu}+G\cos^2\alpha
=\frac{G(1-\nu\cos^2\alpha)}{1-\nu}. \label{kiso}
\end{equation}

\subsection*{The free surface and the core}

The misfit line lies at depth $h$ below the surface. With equal stiffness in film and substrate, the elastic energy outside a core of radius $r_0$ involves the lengths $h$ and $r_0$, and so depends on $h/r_0$ apart from the prefactor. Reducing $r_0$ at fixed $h\gg r_0$ adds a thin region where the field is that of an infinite crystal. By (\ref{line}) this adds $Kb^2/4\pi$ times the logarithm of the ratio of radii. Therefore the energy is $(Kb^2/4\pi)[\ln(h/r_0)+{\rm constant}]$. The constant, the core radius and the core energy combine into one number $\beta$:
\begin{equation}
E=\frac{Kb^2}{4\pi}\ln\frac{\beta h}{b}.
\end{equation}
The Matthews--Blakeslee convention used here is $\beta=e$, so the logarithm is $\ln(h/b)+1$. It is a model of the core, and elasticity does not fix it.

\subsection*{(a) The composition window}

The first, isolated misfit dislocation is favoured when $W>E$. At the limit, (\ref{bi}), (\ref{work}) and (\ref{kiso}) give
\begin{equation}
\frac{2G(1+\nu)}{1-\nu}\varepsilon_c hb\cos\lambda
=\frac{Gb^2(1-\nu\cos^2\alpha)}{4\pi(1-\nu)}
\left[\ln\frac hb+1\right].
\end{equation}
The factor $Gb/(1-\nu)$ cancels:
\begin{equation}
\varepsilon_c=\frac{b(1-\nu\cos^2\alpha)}{8\pi(1+\nu)h\cos\lambda}
\left[\ln\frac hb+1\right]. \label{mb}
\end{equation}
The stiffness of an isotropic film enters through $\nu$ alone, because stress and line energy both scale with $G$. For the given film,
\begin{equation}
\varepsilon_c=\frac{0.3997}{1000}\,
\frac{0.9167\times8.825}{8\pi\times1.333\times0.5}
=1.93\times10^{-4}.
\end{equation}
Equation (\ref{veg}) converts this to a composition half-width:
\begin{equation}
\Delta x=\frac{a_s}{s}\varepsilon_c
=\frac{1.93\times10^{-4}}{0.0739}=0.0026\simeq0.003 .
\end{equation}
Within this balance the window is symmetric about $x_0$ at this accuracy. The balance omits the surface step of height $a_s/2$ that the gliding arm creates or removes; for a surface energy of 1 J/m$^2$ it changes the half-width by about $\pm6\%$, the same as changing $\ln\beta$ by $\pm0.5$. The total energy change on adding a dilute dislocation array was also evaluated, with the same line energy and the unexpanded strain in (\ref{veg}); this tests the work term and the linearisation, not the line energy. It changes sign at $x=0.4806$ and $x=0.4859$, again 0.0026 on each side.

At the limit the biaxial stress is 23 MPa and the resolved shear stress is 9.5 MPa. A micrometre film is so restrictive because the available work grows as $h$, while the line energy grows as $\ln h$.

\subsection*{(b) Critical thickness for several compositions}

For a given strain, (\ref{mb}) is an equation for the critical thickness $h_c$. Since
\begin{equation}
\frac{d}{dh}\,\frac{\ln(h/b)+1}{h}=-\frac{\ln(h/b)}{h^2}<0
\qquad(h>b),
\end{equation}
each small strain has one solution above $b$. The isotropic results are:

\begin{center}
\begin{tabular}{ccc}
$|x-x_0|$ & $|\varepsilon|$ & $h_c$ (nm)\\ \hline
0.001 & $0.7\times10^{-4}$ & 2900\\
0.002 & $1.5\times10^{-4}$ & 1350\\
0.003 & $2.2\times10^{-4}$ & 855\\
0.005 & $3.7\times10^{-4}$ & 480\\
0.010 & $7.4\times10^{-4}$ & 220
\end{tabular}
\end{center}

An error of 0.003 thus lies slightly outside the isotropic limit for 1000 nm; the figure 0.003 is a one-digit estimate. Differentiating (\ref{mb}) gives
\begin{equation}
\frac{d\ln\Delta x}{d\ln h}=-1+\frac1{\ln(h/b)+1}=-0.89
\end{equation}
at 1000 nm. Doubling the composition error therefore lowers $h_c$ by slightly more than a factor of two, as the table shows. Equation (\ref{mb}) loses its meaning when $h$ is only a few times $b$, where the core is no longer small compared with the depth.

\subsection*{(c) What moves the window}

\paragraph{Anisotropy and core.}
For the cubic film, the angular average in (\ref{line}) gives $K=56$ GPa, against 41 GPa in the isotropic model. The modulus $M$ is the same in both, so the half-width rises in proportion to $K$, to 0.0036. Putting rough GaAs stiffnesses (119, 54 and 59 GPa) in the line energy, with the film's $M$ held fixed, also gives 0.0036. Halving the number of angles from 64 to 32 produces no change in the printed half-width.

In the isotropic model, varying $\beta$ from 1 to 8 moves the half-width from 0.0023 to 0.0029. The cubic film with $\beta=8$ gives 0.0040. These choices span 0.0023 to 0.0040, which shows the sensitivity of the estimate and is not a strict bound. With the cubic line energy, varying $\beta$ from 1 to 8 gives about 0.003 to 0.004, and this range is as fine a statement as the model supports.

\paragraph{Lattice friction.}
Suppose glide requires an additional resolved stress $\tau_f$. The arm then advances when $(\tau-\tau_f)bh/\sin\phi>E$. By (\ref{tau}), the threshold strain becomes
\begin{equation}
\varepsilon_{\rm glide}=\varepsilon_c+\frac{\sqrt6\,\tau_f}{M}.
\end{equation}
A test value $\tau_f=10$ MPa adds $2.0\times10^{-4}$ and raises the isotropic half-width from 0.0026 to 0.0054. This is a threshold for motion in a model with a fixed friction stress. In real semiconductors glide is thermally activated, so $\tau_f$ stands for the stress needed to reach a useful speed at a given temperature. A film between the two limits is metastable: relaxation would lower its energy, but the arm does not glide.

\paragraph{Position of the match.}
An error of 0.0001 nm in $a_s$ moves $x_0$ by $0.0001/0.0418=0.0024$, almost the whole isotropic half-width. Rounding the three lattice parameters to the digits given can shift $x_0=0.483$ by as much, which leaves little margin for errors in growth. Measuring the film's misfit strain directly avoids this difficulty.

Thermal expansion matters more. Take rough coefficients of $6\times10^{-6}$ K$^{-1}$ for GaAs and $5\times10^{-6}$ K$^{-1}$ for the film, and a rise of 600 K to the growth temperature. A film matched when cold is then in tension during growth, with
\begin{equation}
\varepsilon_{\rm th}\simeq(6-5)\times10^{-6}\times600
=6\times10^{-4}\simeq3\varepsilon_c .
\end{equation}
The matched fraction moves up by $6\times10^{-4}/0.0739=0.008$, from 0.483 to 0.491. This exceeds the full width of the isotropic window, 0.005, so in that model no composition satisfies the equilibrium limit at both temperatures. For the cubic film with $\beta=8$ the full width is 0.0080, almost equal to the shift, so with these coefficients the conclusion is marginal there. In the isotropic model, a film matched when cold reaches its limit at roughly 300 nm during growth; the larger cubic line energy raises this thickness to roughly 400 nm for $\beta=e$. A 1000 nm film matched during growth ends in compression beyond the equilibrium limit after cooling, and it can stay coherent if glide is then too slow or if no dislocations are available to glide. The size of the shift rests on a small difference between two rough coefficients; a difference of $3.2\times10^{-7}$ K$^{-1}$ would already use up one isotropic half-width. Some tabulated coefficients differ by about $1.8\times10^{-6}$ K$^{-1}$; the shift is then about 0.015, beyond every window considered here, and a film matched when cold reaches its limit at about 140 nm (isotropic) or 200 nm (cubic).

\paragraph{Relation to real films.}
GaInP layers on GaAs are used in solar cells and light emitters, with thicknesses from tens of nanometres to roughly a micrometre, so the example lies at the thick end. The lattice parameters, stiffnesses and growth temperature rise are typical rough values. With the rough expansion coefficients used here, a single matched composition for all temperatures is a poor assumption: the window is displaced by about 0.008. The importance of free glide depends on the actual friction, which was not determined here; the test value of 10 MPa would double the isotropic width, and would widen the cubic one by a smaller factor. The balance also presumes that threading dislocations are present; without them, new dislocations must first nucleate, which can delay relaxation further. The half-width of about 0.003 to 0.004 is thus an estimate of the equilibrium composition tolerance for a 1 micrometre film, not a guaranteed safe limit, provided that $x_0$ is the match at the temperature where dislocations can glide. The values behind these estimates are listed in the numerical output.

\section*{Calculated quantities}
\begin{verbatim}
GaP lattice parameter: 0.5451 nm
InP lattice parameter: 0.5869 nm
GaAs lattice parameter: 0.5653 nm
Film thickness: 1000 nm
Film C11, C12, C44: 120, 60, 58 GPa
Isotropic shear modulus: 30.0 GPa
Poisson ratio: 0.3333
Burgers length: 0.3997 nm
Matched indium fraction x0: 0.4833
Vegard slope / a_s: 0.07394 per unit x
ln(h/b) + 1: 8.8247
Critical strain: 1.9299e-04
Composition half-width, formula: 0.00261
Lower edge, energy root: 0.48064
Upper edge, energy root: 0.48586
Biaxial modulus: 120.0 GPa
Biaxial stress at limit: 23.16 MPa
Resolved shear stress at limit: 9.45 MPa
Critical thickness at x-x0 = 0.001: 2928 nm
Critical thickness at x-x0 = 0.002: 1349 nm
Critical thickness at x-x0 = 0.003: 855 nm
Critical thickness at x-x0 = 0.005: 479 nm
Critical thickness at x-x0 = 0.010: 216 nm
Line factor K, isotropic: 41.25 GPa
Line factor K, cubic film: 56.22 GPa
GaAs C11, C12, C44: 119, 54, 59 GPa
Line factor K, cubic GaAs: 57.33 GPa
Half-width, cubic film: 0.00356
Half-width, GaAs line factor: 0.00363
Half-width shift, mesh 32 to 64: 0.0e+00
Half-width, isotropic, core beta=1: 0.00231
Half-width, isotropic, core beta=8: 0.00293
Half-width, cubic, core beta=8: 0.00399
Test lattice friction: 10 MPa
Half-width with friction: 0.00537
Substrate lattice error: 0.0001 nm
Shift of x0 from that error: 0.00239
GaAs expansion coefficient: 6.0e-06 per K
Film expansion coefficient: 5.0e-06 per K
Temperature rise to growth: 600 K
Thermal misfit strain: 5.982e-04
Thermal shift of x0: 0.00809
Matched fraction at growth: 0.4913
Growth limit if matched when cold: 275 nm
Expansion gap using one half-width: 3.22e-07 per K
\end{verbatim}
